# Two-State Model Connecting a Metal Dihydrogen Complex to a Dihydride: test program

```python
"""Two-state model of a metal dihydrogen complex turning into a dihydride.

Result under test: with diabats A = a(r-r1)^2/2 (dihydrogen) and
B = eps + b(r-r2)^2/2 (dihydride, two electrons moved from metal d to H-H
sigma*), coupled by -V, the lower surface has two minima only if
V < Vc = sqrt(a b) d^2/4, d = r2-r1, and eps lies inside a closed-form window.
At each stationary point r = r1 + d*b*w/(a(1-w)+b*w), w = weight of B.
r: H-H distance (angstrom); energies in eV; 2w: back-donated electrons.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf

r1, r2, a, b = 0.80, 1.60, 18.0, 2.0
d = r2 - r1
morse_depth = 4.5
alpha = np.sqrt(a / (2 * morse_depth))
GRID = np.linspace(0.5, 2.1, 3201)


def harmonic_A(r):
    return 0.5 * a * (r - r1) ** 2


def morse_A(r):
    return morse_depth * (1 - np.exp(-alpha * (r - r1))) ** 2


def diabat_B(r, eps):
    return eps + 0.5 * b * (r - r2) ** 2


def lower(r, V, eps, A=harmonic_A):
    ea, eb = A(r), diabat_B(r, eps)
    return 0.5 * (ea + eb) - np.sqrt(0.25 * (eb - ea) ** 2 + V ** 2)


def weight(r, V, eps, A=harmonic_A):
    """Weight of the dihydride state, from the eigenvector itself."""
    matrix = np.array([[A(r), -V], [-V, diabat_B(r, eps)]])
    return np.linalg.eigh(matrix)[1][1, 0] ** 2


def count_minima(values):
    mid = values[1:-1]
    return int(np.sum((mid < values[:-2]) & (mid <= values[2:])))


def minima(energy):
    """Brute-force search on a grid, then local refinement."""
    e = energy(GRID)
    hits = np.where((e[1:-1] < e[:-2]) & (e[1:-1] <= e[2:]))[0] + 1
    return [float(minimize_scalar(energy, bounds=(GRID[i-1], GRID[i+1]),
                                  method="bounded",
                                  options={"xatol": 1e-10}).x) for i in hits]


Vc = np.sqrt(a * b) * d ** 2 / 4


def window(V):
    s = (V / Vc) ** (1 / 3)
    c = np.sqrt(1 - s * s)
    edges = []
    for u in ((1 - c) / s, (1 + c) / s):
        t = u * np.sqrt(a / b)
        x = u * u / (1 + u * u)
        edges.append(V * (1/t - t) - 0.5*d*d*(b*(1-x)**2 - a*x*x))
    return edges


print(f"r1, r2 = {r1:.2f}, {r2:.2f} angstrom; a, b = {a:.1f}, {b:.1f} eV/angstrom^2")
print(f"Critical coupling Vc = {Vc:.4f} eV; critical weight w = {a/(a+b):.3f}")

# Lower root and its curvature against diagonalization and finite differences.
for V, eps, r in ((0.4, 0.0, 0.9), (0.4, -0.3, 1.1), (1.2, -1.0, 1.3)):
    matrix = np.array([[harmonic_A(r), -V], [-V, diabat_B(r, eps)]])
    assert abs(np.linalg.eigvalsh(matrix)[0] - lower(r, V, eps)) < 1e-12
    w = weight(r, V, eps)
    slope_gap = b * (r - r2) - a * (r - r1)
    formula = (1-w)*a + w*b - 2*(w*(1-w))**1.5 * slope_gap**2 / V
    h = 3e-4
    numeric = (lower(r+h, V, eps) - 2*lower(r, V, eps) + lower(r-h, V, eps))/h**2
    assert abs(formula - numeric) < 2e-3 * max(1, abs(numeric))

# Independent electrons: three singlet configurations against two states.
def three_config(r, V, eps, lowering=0.0):
    r = np.asarray(r, dtype=float)
    ea, eb = harmonic_A(r), diabat_B(r, eps)
    m = np.zeros(r.shape + (3, 3))
    m[..., 0, 0], m[..., 2, 2] = ea, eb
    m[..., 1, 1] = 0.5 * (ea + eb) - lowering
    hop = -np.sqrt(2) * V / 2
    m[..., 0, 1] = m[..., 1, 0] = m[..., 1, 2] = m[..., 2, 1] = hop
    return m


def three_lower(r, V, eps, lowering):
    return np.linalg.eigvalsh(three_config(r, V, eps, lowering))[..., 0]


for r in (0.8, 1.0, 1.4):
    val, vec = np.linalg.eigh(three_config(r, 0.4, -0.2))
    electrons = vec[1, 0] ** 2 + 2 * vec[2, 0] ** 2
    assert abs(val[0] - lower(r, 0.4, -0.2)) < 1e-12
    assert abs(electrons - 2 * weight(r, 0.4, -0.2)) < 1e-10

# Direction of the sigma* level of free H2 on stretching.
levels = []
for r in (0.8, 1.2, 1.6):
    mol = gto.M(atom=f"H 0 0 0; H 0 0 {r}", basis="sto-3g", verbose=0)
    mf = scf.RHF(mol)
    mf.kernel()
    assert mf.converged
    hartree = const.physical_constants["Hartree energy in eV"][0]
    levels.append(mf.mo_energy[1] * hartree)
assert levels[0] > levels[1] > levels[2]
print("H2 sigma* level, RHF/STO-3G, at 0.8, 1.2, 1.6 angstrom: "
      + ", ".join(f"{x:.2f}" for x in levels) + " eV")

# Window edges against direct counting of minima.
for V in (0.2, 0.4, 0.8):
    lo, hi = window(V)
    for eps, expected in ((lo-0.01, 1), (lo+0.01, 2), (hi-0.01, 2), (hi+0.01, 1)):
        assert count_minima(lower(GRID, V, eps)) == expected
    print(f"V = {V:.1f} eV: two minima for eps from {lo:.3f} to {hi:.3f} eV")

# General critical coupling, for a Morse dihydrogen diabat.
rr = np.linspace(r1 + 1e-3, r2 - 1e-3, 8001)
y = np.exp(-alpha * (rr - r1))
dA = 2 * morse_depth * alpha * y * (1 - y)
d2A = 2 * morse_depth * alpha ** 2 * (2 * y * y - y)
dB = b * (rr - r2)
wr = dA / (dA - dB)
stiffness = (1 - wr) * d2A + wr * b
assert np.all(stiffness > 0)
Vc_morse = np.max(2 * (wr*(1-wr))**1.5 * (dB - dA)**2 / stiffness)
for A, critical in ((harmonic_A, Vc), (morse_A, Vc_morse)):
    for factor, expected in ((0.90, 2), (1.02, 1)):
        most = max(count_minima(lower(GRID, factor * critical, e, A))
                   for e in np.arange(-3.0, 1.0, 0.005))
        assert most == expected
eps_r = 0.4*(1-2*wr)/np.sqrt(wr*(1-wr)) - (diabat_B(rr, 0) - morse_A(rr))
steps = np.sign(np.diff(eps_r))
turns = np.where(steps[1:] != steps[:-1])[0] + 1
assert len(turns) == 2
morse_lo, morse_hi = eps_r[turns]
for eps, expected in ((morse_lo-0.01, 1), (morse_lo+0.01, 2),
                      (morse_hi-0.01, 2), (morse_hi+0.01, 1)):
    assert count_minima(lower(GRID, 0.4, eps, morse_A)) == expected


def report(V, eps):
    found = minima(lambda r: lower(r, V, eps))
    parts = []
    for r in found:
        w = weight(r, V, eps)
        assert abs(r - (r1 + d*b*w/(a*(1-w) + b*w))) < 1e-6
        parts.append(f"r = {r:.3f} angstrom, 2w = {2*w:.3f}, "
                     f"E = {lower(r, V, eps):.3f} eV")
    print(f"V = {V:.1f}, eps = {eps:.3f} eV: " + " | ".join(parts))
    return found


def balanced_eps(V):
    lo, hi = window(V)
    margin = 0.02 * (hi - lo)

    def difference(eps):
        m = minima(lambda r: lower(r, V, eps))
        assert len(m) == 2
        return lower(m[1], V, eps) - lower(m[0], V, eps)
    return brentq(difference, lo + margin, hi - margin, xtol=1e-10)


eps0 = balanced_eps(0.4)
print("Minima (2w = back-donated electrons):")
for eps in (2.0, 0.0, eps0, -1.0):
    report(0.4, eps)
series = []
for eps in (1.0, 0.0, -1.0, -2.0, -3.0):
    found = report(1.2, eps)
    assert len(found) == 1
    series.append(found[0])
assert np.all(np.diff(series) > 0)

# Lower eps lengthens both minima; larger V moves them towards each other
# if w < 1/2 at the short minimum and w > 1/2 at the long one, as here.
base = minima(lambda r: lower(r, 0.4, eps0))
lower_eps = minima(lambda r: lower(r, 0.4, eps0 - 0.02))
larger_V = minima(lambda r: lower(r, 0.42, eps0))
assert len(base) == len(lower_eps) == len(larger_V) == 2
assert all(new > old for new, old in zip(lower_eps, base))
assert weight(base[0], 0.4, eps0) < 0.5 < weight(base[1], 0.4, eps0)
assert larger_V[0] > base[0] and larger_V[1] < base[1]
print(f"V 0.40 -> 0.42 eV at eps = {eps0:.3f} eV: r {base[0]:.4f} -> "
      f"{larger_V[0]:.4f} and {base[1]:.4f} -> {larger_V[1]:.4f} angstrom")

# Vibrations along r, with the reduced mass of two H or two D atoms.
x = np.linspace(0.2, 2.6, 2401)
dx = x[1] - x[0]


def kinetic(nuclear_mass):
    mu = (nuclear_mass + const.m_e) / 2
    return const.hbar ** 2 / (2 * mu) / const.e * 1e20


def vibrations(potential, T):
    return eigh_tridiagonal(potential + 2*T/dx**2,
                            np.full(len(x)-1, -T/dx**2),
                            select="i", select_range=(0, 2))


T_H, T_D = kinetic(const.m_p), kinetic(const.physical_constants["deuteron mass"][0])
quantum = np.sqrt(2 * T_H * a)
assert abs(vibrations(harmonic_A(x), T_H)[0][0] - quantum / 2) < 2e-4
print(f"Uncoupled H quanta: dihydrogen {quantum:.3f} eV, "
      f"dihydride {np.sqrt(2*T_H*b):.3f} eV")
print("Equally deep wells; levels counted from the well bottoms:")
for V in (0.2, 0.4, 0.8):
    eps = balanced_eps(V)
    m = minima(lambda r: lower(r, V, eps))
    top = minimize_scalar(lambda r: -lower(r, V, eps), bounds=tuple(m),
                          method="bounded", options={"xatol": 1e-9}).x
    bottom = lower(m[0], V, eps)
    barrier = lower(top, V, eps) - bottom
    print(f"V = {V:.1f}, eps = {eps:.3f} eV: minima {m[0]:.3f}, {m[1]:.3f}, "
          f"top {top:.3f} angstrom, barrier {barrier:.4f} eV")
    for name, T in (("H", T_H), ("D", T_D)):
        ev, psi = vibrations(lower(x, V, eps) - bottom, T)
        density = psi[:, 0] ** 2
        print(f"  {name}: levels {ev[0]:.3f}, {ev[1]:.3f}, {ev[2]:.3f} eV; "
              f"ground <r> = {density @ x:.3f} angstrom, "
              f"P(r < top) = {density[x < top].sum():.3f}")

# Size of neglected effects at V = 0.4 eV and the balanced offset.
def show(label, energy):
    print(f"{label}: minima at "
          + ", ".join(f"{r:.3f}" for r in minima(energy)) + " angstrom")


print(f"Morse diabat, depth {morse_depth:.1f} eV: Vc = {Vc_morse:.3f} eV; window at "
      f"V = 0.4 eV {morse_lo:.3f} to {morse_hi:.3f} eV")
print(f"Neglected effects at V = 0.4 eV, eps = {eps0:.3f} eV:")
show("  Reference", lambda r: lower(r, 0.4, eps0))
show("  Morse dihydrogen diabat", lambda r: lower(r, 0.4, eps0, morse_A))
for change in (-0.25, 0.25):
    show(f"  V changing by {100*change:+.0f} % from r1 to r2",
         lambda r: lower(r, 0.4 * (1 + change * (r - r1) / d), eps0))
for lowering in (0.2, 1.0):
    show(f"  One-electron-transfer state lowered by {lowering:.1f} eV",
         lambda r: three_lower(r, 0.4, eps0, lowering))
kT = const.k * 298.15 / const.e
print(f"Thermal energy at 298.15 K = {kT:.4f} eV")
print("OK")
```

Output:

```
r1, r2 = 0.80, 1.60 angstrom; a, b = 18.0, 2.0 eV/angstrom^2
Critical coupling Vc = 0.9600 eV; critical weight w = 0.900
H2 sigma* level, RHF/STO-3G, at 0.8, 1.2, 1.6 angstrom: 16.67, 9.36, 5.30 eV
V = 0.2 eV: two minima for eps from -0.461 to 2.882 eV
V = 0.4 eV: two minima for eps from -0.523 to 1.359 eV
V = 0.8 eV: two minima for eps from -0.964 to -0.717 eV
Minima (2w = back-donated electrons):
V = 0.4, eps = 2.000 eV: r = 0.802 angstrom, 2w = 0.043, E = -0.059 eV
V = 0.4, eps = 0.000 eV: r = 0.822 angstrom, 2w = 0.399, E = -0.195 eV | r = 1.560 angstrom, 2w = 1.988, E = -0.029 eV
V = 0.4, eps = -0.222 eV: r = 0.836 angstrom, 2w = 0.600, E = -0.250 eV | r = 1.564 angstrom, 2w = 1.989, E = -0.250 eV
V = 0.4, eps = -1.000 eV: r = 1.573 angstrom, 2w = 1.992, E = -1.024 eV
V = 1.2, eps = 1.000 eV: r = 0.825 angstrom, 2w = 0.446, E = -0.638 eV
V = 1.2, eps = 0.000 eV: r = 0.853 angstrom, 2w = 0.784, E = -0.938 eV
V = 1.2, eps = -1.000 eV: r = 0.933 angstrom, 2w = 1.286, E = -1.450 eV
V = 1.2, eps = -2.000 eV: r = 1.238 angstrom, 2w = 1.832, E = -2.233 eV
V = 1.2, eps = -3.000 eV: r = 1.417 angstrom, 2w = 1.936, E = -3.184 eV
V 0.40 -> 0.42 eV at eps = -0.222 eV: r 0.8364 -> 0.8380 and 1.5636 -> 1.5593 angstrom
Uncoupled H quanta: dihydrogen 0.386 eV, dihydride 0.129 eV
Equally deep wells; levels counted from the well bottoms:
V = 0.2, eps = -0.056 eV: minima 0.809, 1.591, top 1.048 angstrom, barrier 0.2125 eV
  H: levels 0.062, 0.147, 0.200 eV; ground <r> = 1.574 angstrom, P(r < top) = 0.010
  D: levels 0.044, 0.115, 0.135 eV; ground <r> = 1.586 angstrom, P(r < top) = 0.001
V = 0.4, eps = -0.222 eV: minima 0.836, 1.564, top 1.093 angstrom, barrier 0.1096 eV
  H: levels 0.054, 0.115, 0.194 eV; ground <r> = 1.485 angstrom, P(r < top) = 0.067
  D: levels 0.040, 0.085, 0.128 eV; ground <r> = 1.531 angstrom, P(r < top) = 0.018
V = 0.8, eps = -0.889 eV: minima 0.979, 1.421, top 1.172 angstrom, barrier 0.0082 eV
  H: levels 0.031, 0.104, 0.206 eV; ground <r> = 1.282 angstrom, P(r < top) = 0.334
  D: levels 0.020, 0.065, 0.130 eV; ground <r> = 1.271 angstrom, P(r < top) = 0.333
Morse diabat, depth 4.5 eV: Vc = 1.097 eV; window at V = 0.4 eV -0.437 to 0.466 eV
Neglected effects at V = 0.4 eV, eps = -0.222 eV:
  Reference: minima at 0.836, 1.564 angstrom
  Morse dihydrogen diabat: minima at 0.840, 1.554 angstrom
  V changing by -25 % from r1 to r2: minima at 0.826, 1.573 angstrom
  V changing by +25 % from r1 to r2: minima at 0.848, 1.554 angstrom
  One-electron-transfer state lowered by 0.2 eV: minima at 0.852, 1.557 angstrom
  One-electron-transfer state lowered by 1.0 eV: minima at 0.877 angstrom
Thermal energy at 298.15 K = 0.0257 eV
OK
```
